# Why zero-point energy breaks weak bonds in classical trajectories: a program that tests the result

```python
"""Zero-point energy leak in classical trajectories of a collinear A-B...C model.

Result under test: with total energy E between D and D + hbar*w_s/2, classical
trajectories can break the weak bond although the quantum system is bound.
H = P^2/(2 mu) + p^2/(2 M) + D (1 - exp(-a x))^2 + M w_s^2 r^2 / 2
R, P : displacement and momentum of C relative to the centre of mass of AB
r, p : displacement and momentum of the stiff bond AB
x = R - gamma r : stretch of the weak bond BC;  gamma = m_A / (m_A + m_B)
D, a, w_w : depth, range parameter and harmonic frequency of the weak bond
w_s : frequency of the stiff bond.  Atomic units inside, eV and angstrom in print.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, expm

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
FS = 1e-15 / const.physical_constants["atomic unit of time"][0]
DALTON = const.atomic_mass / const.electron_mass

m_A = m_B = m_C = 1.0 * DALTON
D, w_w, w_s = 0.20 / HARTREE, 0.24 / HARTREE, 0.30 / HARTREE
gamma = m_A / (m_A + m_B)
M = m_A * m_B / (m_A + m_B)
mu = m_C * (m_A + m_B) / (m_A + m_B + m_C)
a = w_w * np.sqrt(mu / (2 * D))
k_s = M * w_s**2
E_w0 = w_w / 2 - w_w**2 / (16 * D)
E_total = E_w0 + w_s / 2
threshold = D + w_s / 2
eps = E_w0 / D
orbit_frequency = w_w * np.sqrt(1 - eps)


def morse(x):
    return D * (1 - np.exp(-a * x))**2


def morse_slope(x):
    e = np.exp(-a * x)
    return 2 * a * D * e * (1 - e)


def morse_orbit(theta):
    """Position and momentum on the Morse orbit of energy E_w0."""
    root = np.sqrt(eps)
    x = np.log((1 + root * np.cos(theta)) / (1 - eps)) / a
    speed = -orbit_frequency * root * np.sin(theta) / (a * (1 + root * np.cos(theta)))
    return x, mu * speed


def start(theta_w, theta_s, stiff_energy, g):
    x, P = morse_orbit(theta_w)
    r = np.sqrt(2 * stiff_energy / k_s) * np.cos(theta_s)
    p = -np.sqrt(2 * M * stiff_energy) * np.sin(theta_s)
    return x + g * r, P, r, p


def stiff_energy_of(r, p):
    return p**2 / (2 * M) + k_s * r**2 / 2


def energy(R, P, r, p, g):
    return P**2 / (2 * mu) + morse(R - g * r) + stiff_energy_of(r, p)


def propagate(state, g, dt, steps, x_break):
    """Velocity Verlet; also returns first breaking time and work on stiff bond."""
    R, P, r, p = (np.array(s, dtype=float) for s in state)
    t_break = np.full(R.shape, np.inf)
    work = np.zeros(R.shape)
    slope = morse_slope(R - g * r)
    power = g * p / M * slope
    for step in range(1, steps + 1):
        P -= 0.5 * dt * slope
        p += 0.5 * dt * (g * slope - k_s * r)
        R += dt * P / mu
        r += dt * p / M
        slope = morse_slope(R - g * r)
        P -= 0.5 * dt * slope
        p += 0.5 * dt * (g * slope - k_s * r)
        new_power = g * p / M * slope
        work += 0.5 * dt * (power + new_power)
        power = new_power
        if step % 20 == 0:
            newly = (R - g * r > x_break) & np.isinf(t_break)
            t_break[newly] = step * dt
    return (R, P, r, p), t_break, work


def quantum_ground(g, n_r, dR, R_max):
    """Ground energy, overlap with the product state, and lowest exit channel."""
    n = np.arange(n_r)
    upper = np.diag(np.sqrt(n[1:]), 1) / np.sqrt(2 * M * w_s)
    r, U = eigh(upper + upper.T)
    h_r = U.T @ np.diag(w_s * (n + 0.5)) @ U
    R = np.arange(-1.4, R_max, dR)
    d = np.arange(R.size)[:, None] - np.arange(R.size)[None, :]
    safe = np.where(d == 0, 1, d)
    sign = 1.0 - 2.0 * (np.abs(d) % 2)
    T = np.where(d == 0, np.pi**2 / 6, sign / safe**2) / (mu * dR**2)
    x = R[:, None] - g * r[None, :]
    H = np.kron(T, np.eye(n_r)) + np.kron(np.eye(R.size), h_r)
    H += np.diag(morse(x).ravel())
    lam = 2 * D / w_w
    z = 2 * lam * np.exp(-a * x)
    product = (np.exp(-z / 2) * z**(lam - 0.5) * U[0][None, :]).ravel()
    product /= np.linalg.norm(product)
    E, C = eigh(H, subset_by_index=[0, 0])
    channel = np.linalg.eigvalsh(h_r + np.diag(morse(x[-1])))[0]
    return E[0], (C[:, 0] @ product)**2, channel


# Two equal harmonic oscillators, unit frequency, coupling kappa q1 q2
kappa = 0.02
delta = np.linspace(0, 2 * np.pi, 24, endpoint=False)
times = np.linspace(0, 2 * np.pi / kappa, 81)
flow = np.array([[0, 0, 1, 0], [0, 0, 0, 1],
                 [-1, -kappa, 0, 0], [-kappa, -1, 0, 0]], dtype=float)
first = np.array([np.cos(delta), np.ones(24), -np.sin(delta), np.zeros(24)])
action = []
for t in times:
    q1, q2, p1, p2 = expm(flow * t) @ first
    action.append((q1**2 + p1**2) / 2)
action = np.array(action)
beat = 0.5 * (1 + np.sin(kappa * times)[:, None] * np.sin(delta)[None, :])
beat_error = np.max(np.abs(action - beat))
average_error = np.max(np.abs(action.mean(axis=1) - 0.5))
assert beat_error < 2 * kappa        # neglected counter-rotating terms, order kappa
assert average_error < kappa
assert action.max() > 0.95 and action.min() < 0.05

n_fock = 8
lower = np.diag(np.sqrt(np.arange(1, n_fock)), 1)
q = (lower + lower.T) / np.sqrt(2)
number = np.diag(np.arange(n_fock, dtype=float))
one = np.eye(n_fock)
H_pair = np.kron(number, one) + np.kron(one, number) + kappa * np.kron(q, q)
levels, vectors = eigh(H_pair)
n1 = np.kron(np.arange(n_fock), np.ones(n_fock))
quanta = []
for t in np.linspace(0, 2 * np.pi / kappa, 2001):
    psi = vectors @ (np.exp(-1j * levels * t) * vectors[0])
    quanta.append(np.sum(n1 * np.abs(psi)**2))
max_quanta = max(quanta)
assert max_quanta < kappa**2

# Quantum bound state of the dissociating model
E_q, overlap, channel = quantum_ground(gamma, 16, 0.09, 9.0)
E_q_small, overlap_small, _ = quantum_ground(gamma, 14, 0.11, 7.5)
E_free, overlap_free, _ = quantum_ground(0.0, 14, 0.11, 7.5)
assert abs(E_free - E_total) * HARTREE < 1e-4
assert abs(overlap_free - 1) < 1e-3
assert abs(channel - threshold) * HARTREE < 1e-5
assert abs(E_q - E_q_small) * HARTREE < 1e-4
assert abs(overlap - overlap_small) < 1e-3
assert E_q < threshold
binding = threshold - E_q
outside = 1 - overlap

# Classical ensemble and two controls, propagated together
rng = np.random.default_rng(7)
n_main, n_control = 1000, 250
n_all = n_main + 2 * n_control
theta_w, theta_s = rng.uniform(0, 2 * np.pi, (2, n_all))
main = slice(0, n_main)
uncoupled = slice(n_main, n_main + n_control)
cold = slice(n_main + n_control, n_all)
g_all = np.full(n_all, gamma)
g_all[uncoupled] = 0.0
stiff_start = np.full(n_all, w_s / 2)
stiff_start[cold] = 0.95 * D - E_w0
initial = start(theta_w, theta_s, stiff_start, g_all)
E_initial = energy(*initial, g_all)
assert np.max(np.abs(E_initial[main] - E_total)) < 1e-12
assert D < E_total < threshold

dt = 0.05 * FS
x_break = 3.0 / BOHR
t_short = 1000 * dt
short, _, _ = propagate([s[uncoupled] for s in initial], 0.0, dt, 1000, x_break)
x_formula, _ = morse_orbit(theta_w[uncoupled] + orbit_frequency * t_short)
orbit_error = np.max(np.abs(short[0] - x_formula)) * BOHR
assert orbit_error < 0.01

steps = 60000
final, t_break, work = propagate(initial, g_all, dt, steps, x_break)
drift = np.max(np.abs(energy(*final, g_all) - E_initial)) * HARTREE
stiff_final = stiff_energy_of(final[2], final[3])
work_error = np.max(np.abs(stiff_final - stiff_start - work)) * HARTREE
assert drift < 1e-3                  # finite time step
assert work_error < 1e-3             # finite time step
broken = np.isfinite(t_break)
fraction = broken[main].mean()
standard_error = np.sqrt(fraction * (1 - fraction) / n_main)
assert fraction > 0.2
assert not broken[uncoupled].any()
assert not broken[cold].any()
assert outside < fraction / 2
fragment = stiff_final[main][broken[main]]
assert fragment.max() * HARTREE < (E_total - D) * HARTREE + 1e-3
assert fragment.max() < w_s / 2

kT = const.k * 500.0 / const.e
print("HARMONIC PAIR (unit frequency, actions in units of hbar)")
print(f"coupling kappa: {kappa:.3f}")
print(f"largest classical action of oscillator 1: {action.max():.3f}")
print(f"smallest classical action of oscillator 1: {action.min():.3f}")
print(f"largest error of beat formula: {beat_error:.4f}")
print(f"largest deviation of phase average from 1/2: {average_error:.5f}")
print(f"largest quantum excitation from ground state: {max_quanta:.2e} quanta")
print("MODEL INPUT AND DERIVED PARAMETERS")
print(f"mass of each atom: {m_A / DALTON:.1f} u")
print(f"weak-bond mass mu: {mu / DALTON:.4f} u")
print(f"stiff-bond mass M: {M / DALTON:.4f} u")
print(f"geometric coupling gamma: {gamma:.3f}")
print(f"well depth D: {D * HARTREE:.3f} eV")
print(f"weak-bond quantum hbar w_w: {w_w * HARTREE:.3f} eV")
print(f"stiff-bond quantum hbar w_s: {w_s * HARTREE:.3f} eV")
print(f"Morse range parameter a: {a / BOHR:.3f} 1/angstrom")
print("ENERGIES")
print(f"weak-bond zero-point energy: {E_w0 * HARTREE:.4f} eV")
print(f"stiff-bond zero-point energy: {w_s / 2 * HARTREE:.4f} eV")
print(f"energy of every trajectory: {E_total * HARTREE:.4f} eV")
print(f"classical threshold: {D * HARTREE:.4f} eV")
print(f"quantum threshold: {threshold * HARTREE:.4f} eV")
print(f"trajectory energy above classical threshold: {(E_total-D)*HARTREE:.4f} eV")
print(f"trajectory energy below quantum threshold: {(threshold-E_total)*HARTREE:.4f} eV")
print(f"stiff-bond energy needed to break: {(D - E_w0) * HARTREE:.4f} eV")
print(f"coupled quantum ground energy: {E_q * HARTREE:.4f} eV")
print(f"basis and box shift of ground energy: {abs(E_q-E_q_small)*HARTREE:.1e} eV")
print(f"quantum binding energy: {binding * HARTREE:.4f} eV")
print(f"product-state weight outside ground state: {100 * outside:.2f} percent")
print("TRAJECTORIES")
print(f"number in main ensemble: {n_main}")
print(f"time step: {dt / FS:.3f} fs")
print(f"stretch counted as broken: {x_break * BOHR:.1f} angstrom")
for t_ps in (0.1, 0.2, 0.5, 1.0, 3.0):
    part = np.mean(t_break[main] <= t_ps * 1000 * FS * (1 + 1e-9))
    print(f"broken by {t_ps:.1f} ps: {100 * part:.1f} percent")
print(f"standard error of final fraction: {100 * standard_error:.1f} percent")
print(f"broken with coupling off: {broken[uncoupled].sum()} of {n_control}")
print(f"total energy in cold control: {E_initial[cold].mean() * HARTREE:.4f} eV")
print(f"broken in cold control: {broken[cold].sum()} of {n_control}")
print(f"mean fragment vibrational energy: {fragment.mean() * HARTREE:.4f} eV")
print(f"largest fragment vibrational energy: {fragment.max() * HARTREE:.4f} eV")
print(f"largest total-energy error at end: {drift:.1e} eV")
print(f"largest work-integral error: {work_error:.1e} eV")
print(f"largest Morse-orbit error after 50 fs: {orbit_error:.1e} angstrom")
print("NEGLECTED THERMAL ENERGY")
print(f"kT at 500 K: {kT:.4f} eV")
print(f"Boltzmann factor of binding energy: {np.exp(-binding * HARTREE / kT):.3f}")
print("all good")
```

It prints:

```
HARMONIC PAIR (unit frequency, actions in units of hbar)
coupling kappa: 0.020
largest classical action of oscillator 1: 1.000
smallest classical action of oscillator 1: 0.000
largest error of beat formula: 0.0109
largest deviation of phase average from 1/2: 0.00251
largest quantum excitation from ground state: 1.00e-04 quanta
MODEL INPUT AND DERIVED PARAMETERS
mass of each atom: 1.0 u
weak-bond mass mu: 0.6667 u
stiff-bond mass M: 0.5000 u
geometric coupling gamma: 0.500
well depth D: 0.200 eV
weak-bond quantum hbar w_w: 0.240 eV
stiff-bond quantum hbar w_s: 0.300 eV
Morse range parameter a: 4.792 1/angstrom
ENERGIES
weak-bond zero-point energy: 0.1020 eV
stiff-bond zero-point energy: 0.1500 eV
energy of every trajectory: 0.2520 eV
classical threshold: 0.2000 eV
quantum threshold: 0.3500 eV
trajectory energy above classical threshold: 0.0520 eV
trajectory energy below quantum threshold: 0.0980 eV
stiff-bond energy needed to break: 0.0980 eV
coupled quantum ground energy: 0.2574 eV
basis and box shift of ground energy: 5.8e-13 eV
quantum binding energy: 0.0926 eV
product-state weight outside ground state: 1.89 percent
TRAJECTORIES
number in main ensemble: 1000
time step: 0.050 fs
stretch counted as broken: 3.0 angstrom
broken by 0.1 ps: 10.8 percent
broken by 0.2 ps: 57.2 percent
broken by 0.5 ps: 92.2 percent
broken by 1.0 ps: 99.3 percent
broken by 3.0 ps: 99.9 percent
standard error of final fraction: 0.1 percent
broken with coupling off: 0 of 250
total energy in cold control: 0.1900 eV
broken in cold control: 0 of 250
mean fragment vibrational energy: 0.0258 eV
largest fragment vibrational energy: 0.0520 eV
largest total-energy error at end: 4.4e-05 eV
largest work-integral error: 2.5e-05 eV
largest Morse-orbit error after 50 fs: 9.1e-05 angstrom
NEGLECTED THERMAL ENERGY
kT at 500 K: 0.0431 eV
Boltzmann factor of binding energy: 0.117
all good
```
